# Why the Kinetic Temperature of a 96-Atom Melt Fluctuates So Widely: a numerical check

```python
# Result under test: for canonical momenta, the kinetic temperature
# T_K = 2 K / (f k_B) has mean T and standard deviation T sqrt(2/f).
# K: kinetic energy; f: number of independent quadratic momentum terms,
# f = 3 N - 3 for N atoms with zero total momentum.
# The fluid simulations use reduced units: k_B T = mass = pair range = 1.
import numpy as np
from scipy import constants, integrate, linalg, stats

rng = np.random.default_rng(2718)
T = 3000.0
N = 96
f = 3 * N - 3
width = T * np.sqrt(2 / f)
mass_hf, mass_o = 178.5, 16.0


# One quadratic term, averaged directly over its Boltzmann weight.
def term_average(power, mass):
    limit = 12 * np.sqrt(mass)
    weight = lambda p: np.exp(-p * p / (2 * mass))
    top = integrate.quad(lambda p: (p*p/(2*mass))**power * weight(p),
                         -limit, limit, epsabs=1e-11)[0]
    return top / integrate.quad(weight, -limit, limit, epsabs=1e-11)[0]


for mass in (1.0, 7.0):
    term_mean = term_average(1, mass)
    term_var = term_average(2, mass) - term_mean**2
    assert abs(term_mean - 0.5) < 1e-7
    assert abs(term_var - 0.5) < 1e-7

# Conditioning on zero total momentum versus subtracting the drift.
small_masses = np.array([mass_hf, mass_o, mass_o, mass_hf, mass_o])
basis = linalg.null_space(np.ones((1, len(small_masses))))
precision = basis.T @ np.diag(1 / small_masses) @ basis
conditioned = basis @ np.linalg.inv(precision) @ basis.T
subtraction = np.eye(5) - np.outer(small_masses, np.ones(5)) / small_masses.sum()
subtracted = subtraction @ np.diag(small_masses) @ subtraction.T
assert np.allclose(conditioned, subtracted, rtol=1e-9, atol=1e-9)


# Explicit Maxwell momenta of Hf and O atoms, total momentum removed.
def sample_kinetic_energy(n_atoms, n_frames=20000):
    masses = np.full(n_atoms, mass_o)
    masses[:n_atoms // 3] = mass_hf
    p = rng.standard_normal((n_frames, 3, n_atoms)) * np.sqrt(masses)
    total = p.sum(axis=2, keepdims=True)
    p -= total * (masses / masses.sum())
    return np.einsum('kai,kai,i->k', p, p, 0.5 / masses)


window = 250.0
for atoms in (24, 96):
    terms = 3 * atoms - 3
    kinetic = sample_kinetic_energy(atoms)
    temperature = T * 2 * kinetic / terms
    law = stats.gamma(terms / 2, scale=2 * T / terms)
    share = law.cdf(T + window) - law.cdf(T - window)
    sampled_share = np.mean(np.abs(temperature - T) < window)
    # Tolerances are several sampling errors of 20000 independent frames.
    assert abs(temperature.mean() / T - 1) < 0.005
    assert abs(temperature.std() / (T * np.sqrt(2 / terms)) - 1) < 0.025
    assert abs(stats.skew(temperature) - np.sqrt(8 / terms)) < 0.09
    assert abs(sampled_share - share) < 0.018
sampled_mean, sampled_width = temperature.mean(), temperature.std()
sampled_skew = stats.skew(temperature)
wrong_count_mean = T * (3 * N - 3) / (3 * N)
sampled_wrong_mean = np.mean(T * 2 * kinetic / (3 * N))
assert abs(sampled_wrong_mean / wrong_count_mean - 1) < 0.003

# Dense soft-sphere fluid with pair energy strength * (1 - r^2)^3 for r < 1.
box, strength, step = 4.2, 30.0, 0.01


def forces_and_energy(x):
    d = x[:, :, None] - x[:, None, :]
    d -= box * np.rint(d / box)
    gap = np.maximum(1 - np.einsum('aij,aij->ij', d, d), 0)
    square = gap * gap
    force = np.einsum('ij,aij->ai', 6 * strength * square, d)
    return force, 0.5 * strength * (np.sum(square * gap) - N)


def run(x, p, n_steps, friction=0.0, rescale_time=None):
    x, p = x.copy(), p.copy()
    force, potential = forces_and_energy(x)
    keep = np.exp(-friction * step)
    kick = np.sqrt(1 - keep**2)
    record = np.empty((n_steps, 2))
    for n in range(n_steps):
        p += 0.5 * step * force
        x += 0.5 * step * p
        if friction > 0:
            noise = rng.standard_normal((3, N))
            noise -= noise.mean(axis=1, keepdims=True)
            p = keep * p + kick * noise
        x += 0.5 * step * p
        force, potential = forces_and_energy(x)
        p += 0.5 * step * force
        if rescale_time is not None:
            current = np.sum(p * p) / f
            p *= np.sqrt(1 + step / rescale_time * (1 / current - 1))
        record[n] = 0.5 * np.sum(p * p), potential
    return x, p, record


def relative_width(series):
    return series.std() / series.mean()


def width_error(series, blocks=12):
    squares = (series - series.mean())**2
    means = np.array([b.mean() for b in np.array_split(squares, blocks)])
    sem = means.std(ddof=1) / np.sqrt(blocks)
    return 0.5 * sem / squares.mean() * relative_width(series)


grid = np.array([[i / 4, j / 4, k / 6] for i in range(4)
                 for j in range(4) for k in range(6)]).T * box
start_p = rng.standard_normal((3, N))
start_p -= start_p.mean(axis=1, keepdims=True)
x, p, _ = run(grid, start_p, 2000, friction=5.0)
x, p, canonical = run(x, p, 12000, friction=5.0)
canonical_width = relative_width(canonical[:, 0])
canonical_mean = 2 * canonical[:, 0].mean() / f
# Finite step and finite run length set these tolerances.
assert abs(canonical_mean - 1) < 0.03
assert abs(canonical_width / np.sqrt(2 / f) - 1) < 0.12

# Constant-energy run at the mean energy of the canonical run.
target_energy = canonical.sum(axis=1).mean()
kinetic_needed = target_energy - forces_and_energy(x)[1]
assert kinetic_needed > 0
p_start = p * np.sqrt(kinetic_needed / (0.5 * np.sum(p * p)))
x_end, _, isolated = run(x, p_start, 12000)
isolated_width = relative_width(isolated[:, 0])
potential_var = canonical[:, 1].var()
predicted_isolated = np.sqrt(2 / f) * np.sqrt(
    potential_var / (f / 2 + potential_var))
energy_noise = isolated.sum(axis=1).std() / isolated[:, 0].std()
displacement = np.sqrt(np.mean(np.sum((x_end - x)**2, axis=0)))
assert energy_noise < 0.2
assert displacement > 1.5
assert abs(isolated_width / predicted_isolated - 1) < 0.15
assert isolated_width < 0.85 * canonical_width

# Strong rescaling towards the target temperature.
rescale_time = 0.02
_, _, rescaled = run(x, p, 4000, rescale_time=rescale_time)
rescaled_width = relative_width(rescaled[500:, 0])
assert rescaled_width < isolated_width

# Error of a time average for exponentially correlated fluctuations.
corr_fs, length_fs = 50.0, 10000.0
times = (np.arange(2000) + 0.5) * length_fs / 2000
double_average = np.mean(np.exp(-np.abs(times[:, None] - times) / corr_fs))
mean_error = width * np.sqrt(2 * corr_fs / length_fs)
assert abs(width * np.sqrt(double_average) / mean_error - 1) < 0.01

# Quantum mean kinetic energy of a harmonic mode, relative to classical.
quantum_eV = 0.08
k_eV = constants.k / constants.e


def quantum_factor(temp):
    half = quantum_eV / (2 * k_eV * temp)
    return half / np.tanh(half)


levels = np.arange(2000) + 0.5
for temp in (300.0, T):
    ratio = quantum_eV / (k_eV * temp)
    weights = np.exp(-ratio * (levels - 0.5))
    level_sum = ratio * np.sum(levels * weights) / weights.sum()
    assert abs(level_sum / quantum_factor(temp) - 1) < 1e-9

# Finite-step mismatch of kinetic and configurational temperature
# for one harmonic mode, with velocities taken at whole steps.
step_fs = 2.0
phase = quantum_eV * constants.e / constants.hbar * step_fs * 1e-15
mismatch = phase**2 / 4
q, v, sum_q, sum_v = 1.0, 0.0, 0.0, 0.0
for _ in range(50000):
    v -= 0.5 * phase**2 * q
    q += v
    v -= 0.5 * phase**2 * q
    sum_q += phase**2 * q * q
    sum_v += v * v
assert abs((1 - sum_v / sum_q) - mismatch) < 3e-4


def show(label, value, unit='', digits=1):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


show('Atoms in cell', N, '', 0)
show('Hafnia formula units', N // 3, '', 0)
show('Rounded Hf mass', mass_hf, 'u')
show('Rounded O mass', mass_o, 'u')
show('Target temperature', T, 'K', 0)
show('Degrees of freedom f', f, '', 0)
show('Thermal energy k_B T', k_eV * T, 'eV', 4)
show('Mean kinetic energy of cell', f * k_eV * T / 2, 'eV', 2)
show('Width of kinetic energy', np.sqrt(f / 2) * k_eV * T, 'eV', 2)
show('Relative width sqrt(2/f)', 100 * np.sqrt(2 / f), '%', 2)
show('Predicted temperature width', width, 'K')
show('Width if f = 3N (free total momentum)', T*np.sqrt(2/(3*N)), 'K')
show('Explicit momenta, frames', len(kinetic), '', 0)
show('Explicit momenta, mean temperature', sampled_mean, 'K')
show('Explicit momenta, temperature width', sampled_width, 'K')
show('Gamma-law skewness', np.sqrt(8 / f), '', 3)
show('Explicit momenta, skewness', sampled_skew, '', 3)
show('Half-width of chosen window', window, 'K', 0)
show('Gamma-law share inside window', 100 * share, '%')
show('Explicit-momenta share inside window', 100*sampled_share, '%')
show('Mean reading if 3N is wrongly used', wrong_count_mean, 'K')
show('Same reading from explicit momenta', sampled_wrong_mean, 'K')
for atoms in (24, 192, 768):
    show(f'Predicted width for {atoms} atoms',
         T * np.sqrt(2 / (3 * atoms - 3)), 'K')
print('Model fluid, reduced units, temperature mapped to target:')
show('Langevin mean temperature', T * canonical_mean, 'K', 0)
show('Langevin width', T * canonical_width, 'K', 0)
show('Langevin width, block error', T*width_error(canonical[:, 0]), 'K', 0)
show('Canonical Var(K)/(k_B T)^2, theory', f / 2, '', 1)
show('Canonical Var(U)/(k_B T)^2, run', potential_var, '', 1)
show('Constant-energy width, predicted', T * predicted_isolated, 'K', 0)
show('Constant-energy width, run', T * isolated_width, 'K', 0)
show('Constant-energy width, block error',
     T * width_error(isolated[:, 0]), 'K', 0)
show('RMS displacement in constant-energy run', displacement,
     'pair ranges', 1)
show('Rescaling time', rescale_time / step, 'time steps', 0)
show('Strong-rescaling width, read just after rescaling', T * rescaled_width, 'K', 0)
print('Time average and neglected effects:')
show('Chosen correlation time', corr_fs, 'fs', 0)
show('Chosen run length', length_fs / 1000, 'ps', 0)
show('Standard error of mean temperature', mean_error, 'K')
show('Chosen mode quantum', quantum_eV, 'eV', 2)
show('Quantum rise of mode kinetic energy at 3000 K',
     100 * (quantum_factor(T) - 1), '%', 2)
show('Same rise as a temperature', T * (quantum_factor(T) - 1), 'K')
show('Quantum rise of mode kinetic energy at 300 K',
     100 * (quantum_factor(300.0) - 1), '%', 0)
show('Chosen time step', step_fs, 'fs', 0)
show('Finite-step temperature mismatch of this mode', 100 * mismatch, '%', 2)
show('Same mismatch as a temperature', T * mismatch, 'K')
print('verified')
```

Running it gives:

```
Atoms in cell: 96
Hafnia formula units: 32
Rounded Hf mass: 178.5 u
Rounded O mass: 16.0 u
Target temperature: 3000 K
Degrees of freedom f: 285
Thermal energy k_B T: 0.2585 eV
Mean kinetic energy of cell: 36.84 eV
Width of kinetic energy: 3.09 eV
Relative width sqrt(2/f): 8.38 %
Predicted temperature width: 251.3 K
Width if f = 3N (free total momentum): 250.0 K
Explicit momenta, frames: 20000
Explicit momenta, mean temperature: 3004.1 K
Explicit momenta, temperature width: 251.7 K
Gamma-law skewness: 0.168
Explicit momenta, skewness: 0.220
Half-width of chosen window: 250 K
Gamma-law share inside window: 68.1 %
Explicit-momenta share inside window: 68.2 %
Mean reading if 3N is wrongly used: 2968.8 K
Same reading from explicit momenta: 2972.8 K
Predicted width for 24 atoms: 510.8 K
Predicted width for 192 atoms: 177.2 K
Predicted width for 768 atoms: 88.4 K
Model fluid, reduced units, temperature mapped to target:
Langevin mean temperature: 2989 K
Langevin width: 255 K
Langevin width, block error: 6 K
Canonical Var(K)/(k_B T)^2, theory: 142.5
Canonical Var(U)/(k_B T)^2, run: 99.9
Constant-energy width, predicted: 161 K
Constant-energy width, run: 163 K
Constant-energy width, block error: 3 K
RMS displacement in constant-energy run: 9.8 pair ranges
Rescaling time: 2 time steps
Strong-rescaling width, read just after rescaling: 33 K
Time average and neglected effects:
Chosen correlation time: 50 fs
Chosen run length: 10 ps
Standard error of mean temperature: 25.1 K
Chosen mode quantum: 0.08 eV
Quantum rise of mode kinetic energy at 3000 K: 0.80 %
Same rise as a temperature: 23.9 K
Quantum rise of mode kinetic energy at 300 K: 69 %
Chosen time step: 2 fs
Finite-step temperature mismatch of this mode: 1.48 %
Same mismatch as a temperature: 44.3 K
verified
```
